Student: Take a model of a strain-relaxed SiGe virtual substrate. Straight threading dislocations of density N = 10⁷ cm⁻² run normal to the layer. Assume a core radius a = 5 nm and a carrier diffusivity D = 10 cm²/s. How does the luminescence lifetime respond if, one at a time, N falls to a quarter, a doubles, D halves, or carriers start at the cell edge instead of uniformly?

Lecturer: Premises first. Each core absorbs every carrier that reaches it. It sits in a circular cell of radius R = 1/√(πN) ≫ a, with no flux across the edge. Nothing else removes carriers, at the surfaces or in the bulk. The signal is proportional to the number of carriers left, and the lifetime τ is its time integral divided by its initial value. That is the mean time to capture.

Let T(r) be the mean capture time from radius r. Over a short time dt, T = dt + T + D∇²T dt, so

(D/r) d(r dT/dr)/dr = −1, with T(a) = 0 and T′(R) = 0.

One integration gives dT/dr = (R² − r²)/(2Dr), and a second gives

T(r) = (R²/2D) ln(r/a) − (r² − a²)/(4D).

Averaging over the cell area, to leading order in a/R:

τ = (R²/2D) [ln(R/a) − 3/4] = Λ/(2πDN), where Λ = ln(R/a) − 3/4.

Here R = 1.78 µm, Λ = 5.13 and τ = 8.16 ns.

Student: Then a quarter of the dislocations means four times the lifetime.

Lecturer: More than four. Each core drains four times the area, which gives the four. But R also doubles while a stays put, so Λ grows by ln 2.

Student: Doubling a doubles the core's circumference. That must halve the lifetime.

Lecturer: It shortens it, but by less than half. The core already absorbs on first contact, so widening it removes just the last leg, from 2a to a. To leading order that leg costs T(2a) = (R²/2D) ln 2, whatever the starting point outside 2a. So Λ drops by ln 2.

Student: And halving D? Surely the logarithm interferes again.

Lecturer: No. D is absent from Λ. The paths are the same and take twice as long, so τ doubles.

Student: The edge is the farthest point from the core. Starting there must change a lot.

Lecturer: The lifetime rises, but by less than a tenth. T is flat at the edge, because T′(R) = 0, and half the cell's area already lies beyond R/√2. Setting r = R gives T(R) = (R²/2D) [ln(R/a) − 1/2], so Λ is replaced by Λ + 1/4.

Student: Show me the numbers.

Lecturer: Each line changes one thing from the starting case.

• N → N/4: factor 4(1 + ln 2/Λ) = 4.54, lifetime 37.1 ns.
• a → 2a: factor 1 − ln 2/Λ = 0.865, lifetime 7.06 ns.
• D → D/2: factor 2, lifetime 16.3 ns.
• Edge start: factor 1 + 1/(4Λ) = 1.05, lifetime 8.56 ns.